# Hard-cube model: mean energy after impact and trapping probability

A molecule of mass $m$ falls onto a surface represented by a cube of mass $M$ that moves along the surface normal. The problems below lead from a single impact to the mean normal energy after it and to the probability that the molecule is trapped. Cover each solution until you have written down your own prediction.

**Premises.**

- The cube face is flat and smooth, so the velocity component parallel to the surface does not change. The motion along the normal can be treated alone.
- The molecule is a rigid particle without internal energy exchange. The impact is elastic and instantaneous.
- The attraction is a square well of depth $D>0$ whose outer edge is at rest.
- The cube moves freely at the moment of impact. Its velocity follows the Maxwell distribution at surface temperature $T_s$.

**Signs and symbols.** The speed $u>0$ is that of the molecule inside the well, directed towards the surface. The cube velocity $v$ is positive when the cube moves outwards, towards the molecule. The velocity $u'$ of the molecule after the impact is positive outwards. The mass ratio is $\mu=m/M$, with $0<\mu<1$, and $k$ is the Boltzmann constant.

## Problem 1. Falling into the well

A molecule arrives from the vacuum with normal energy $E_i$. Find its speed $u$ in front of the cube, and the smallest outward speed $w$ with which it could climb out again.

*Pause and predict: does a deeper well make the impact harder or softer?*

**Solution.** The well edge is at rest, so energy is conserved on crossing it. The kinetic energy of the normal motion in the well is

$$E=\tfrac12 mu^2=E_i+D,\qquad u=\sqrt{\frac{2(E_i+D)}{m}} .$$

A deeper well makes the impact harder. On the way out the molecule pays $D$ back, so it needs at least

$$w=\sqrt{\frac{2D}{m}} .$$

The well therefore acts twice: it raises the impact speed, and it sets the speed needed for escape.

## Problem 2. One impact

Find $u'$ for given $u$ and $v$.

*Pause and predict: if the cube comes towards the molecule with a small speed $v$, does the rebound speed grow by less than $v$, by $v$, or by more than $v$?*

**Solution.** Let $V'$ be the cube velocity after the impact. With the outward direction positive, the molecule arrives with velocity $-u$. Momentum conservation, divided by $M$, reads

$$-\mu u+v=\mu u'+V' .$$

An elastic impact in one dimension reverses the relative velocity:

$$u'-V'=u+v .$$

Insert $V'=u'-u-v$ into the first equation and collect terms:

$$u'=\frac{(1-\mu)u+2v}{1+\mu} .$$

The slope with respect to $v$ is $2/(1+\mu)$. It exceeds 1 because $\mu<1$, so the rebound speed grows by more than $v$.

For a cube at rest the molecule keeps the fraction $(1-\mu)^2/(1+\mu)^2$ of its energy $E$. The rest goes into the cube.

## Problem 3. Which cube velocities are met?

The Maxwell distribution of the cube velocity is

$$f(v)=\frac{a}{\sqrt\pi}\,e^{-a^2v^2},\qquad a=\sqrt{\frac{M}{2kT_s}} .$$

Find the distribution of $v$ among the impacts.

*Pause and predict: $f$ is symmetric. Is the distribution among impacts symmetric too?*

**Solution.** Picture a steady stream of molecules with uniform density in front of the face. During a short time $dt$, a face with velocity $v$ meets the molecules that lie within the distance $(u+v)\,dt$. A face that recedes faster than $u$ meets none. The number of impacts with cube velocity near $v$ is therefore proportional to

$$(u+v)f(v)\,dv,\qquad v>-u .$$

Approaching cubes are favoured, so the symmetry is lost.

Now normalise. Divide the weight by $u$ and split off the part below $-u$:

$$\int_{-u}^{\infty}\Big(1+\frac vu\Big)f\,dv=1+J,\qquad J=\int_u^\infty\Big(\frac su-1\Big)f(s)\,ds .$$

The 1 is the integral over all $v$, in which the odd term vanishes. The term $J$ follows from the substitution $s=-v$. Its value is

$$J=\frac{e^{-a^2u^2}}{2\sqrt\pi\,au}-\frac{\operatorname{erfc}(au)}{2},\qquad 0<J<\frac{e^{-a^2u^2}}{2\sqrt\pi\,au} .$$

The lower bound holds because the integrand of $J$ is positive. The upper bound follows by dropping the erfc term.

From here on the molecule is taken to be fast against the cube, $au\gg1$. Then $J$ is dropped, the lower limit $-u$ is moved to $-\infty$, and the weight becomes

$$p(v)=\Big(1+\frac vu\Big)f(v) .$$

## Problem 4. The two moments

Compute $\langle v\rangle$ and $\langle v^2\rangle$ with the weight $p(v)$.

*Pause and predict: which of the two differs from its value for the plain Maxwell distribution?*

**Solution.** The Maxwell distribution has variance $1/(2a^2)=kT_s/M$, and its odd moments vanish. Hence

$$\langle v\rangle=\int v f\,dv+\frac1u\int v^2f\,dv=\frac{kT_s}{Mu},$$

$$\langle v^2\rangle=\int v^2f\,dv+\frac1u\int v^3f\,dv=\frac{kT_s}{M} .$$

The first moment changes and the second does not. On average the molecule meets a cube that moves outwards, and this drift is larger for slower molecules.

## Problem 5. Mean normal energy after the impact

Find $\overline{E'}=\tfrac12m\langle u'^2\rangle$, the mean normal kinetic energy while the molecule is still in the well.

*Pause and predict: the drift $\langle v\rangle$ falls as $1/u$. Will its contribution to the mean energy depend on $u$?*

**Solution.** Square the result of Problem 2:

$$u'^2=\frac{(1-\mu)^2u^2+4(1-\mu)uv+4v^2}{(1+\mu)^2} .$$

In the middle term the factor $u$ meets $\langle v\rangle\propto1/u$, so the dependence on $u$ cancels. With the two moments,

$$\langle u'^2\rangle=\frac{(1-\mu)^2u^2+4(1-\mu)\dfrac{kT_s}{M}+4\dfrac{kT_s}{M}}{(1+\mu)^2} .$$

The thermal terms add up to $4(2-\mu)kT_s/M$. Multiplication by $m/2$ turns $m/M$ into $\mu$:

$$\boxed{\;\overline{E'}=\frac{(1-\mu)^2E+2\mu(2-\mu)kT_s}{(1+\mu)^2}\;}$$

Here $E=E_i+D$ is the energy in the well, not the beam energy.

**Where do gain and loss balance?** Since $(1-\mu)^2-(1+\mu)^2=-4\mu$,

$$\overline{E'}-E=\frac{-4\mu E+2\mu(2-\mu)kT_s}{(1+\mu)^2} .$$

The molecule loses energy on average when $E>(1-\mu/2)kT_s$. At the balance point $a^2u^2=E/(\mu kT_s)=1/\mu-1/2$, so the premise $au\gg1$ holds there when $\mu\ll1$.

**What does the mean cover?** It runs over all impacts, including those after which the molecule cannot leave. The difference $\overline{E'}-D$ is thus the mean energy relative to the vacuum level, and it may be negative. The molecules that leave need an average of their own, which Problem 7 supplies.

## Problem 6. The critical cube velocity

Call a molecule trapped if it cannot leave the well directly after the first impact, that is, if $u'<w$. Translate this into a condition on $v$.

*Pause and predict: are the trapping cubes the ones that approach faster than some limit, or the others?*

**Solution.** The velocity $u'$ increases with $v$. Trapping therefore requires $v$ to lie below the value at which $u'=w$:

$$v<v_c,\qquad v_c=\frac{(1+\mu)w-(1-\mu)u}{2} .$$

The condition includes $u'<0$, where the molecule still moves inwards after the impact. Such a molecule has not escaped, and the definition counts it as trapped.

A cube at rest traps when $v_c>0$. The limit $v_c=0$ means $(1-\mu)^2(E_i+D)=(1+\mu)^2D$, which gives the cutoff energy

$$E_c=\frac{4\mu D}{(1-\mu)^2} .$$

A cube at rest traps every molecule with $E_i<E_c$ and none with $E_i>E_c$. Thermal motion must smear this step.

## Problem 7. The trapping probability

Integrate the weight of Problem 3 up to $v_c$.

*Pause and predict: at $E_i=E_c$, is the probability equal to one half, above it, or below it?*

**Solution.** The two parts of the weight give

$$\int_{-\infty}^{v_c}f\,dv=\frac{1+\operatorname{erf}(av_c)}2,\qquad \frac1u\int_{-\infty}^{v_c}vf\,dv=-\frac{e^{-a^2v_c^2}}{2\sqrt\pi\,au} .$$

The second integral is elementary because $vf=-\tfrac{1}{2a^2}\,df/dv$. The sum is

$$\boxed{\;P_{\rm trap}=\frac{1+\operatorname{erf}(av_c)}2-\frac{e^{-a^2v_c^2}}{2\sqrt\pi\,au}\;}$$

At the cutoff $v_c=0$, and $P_{\rm trap}=\tfrac12-1/(2\sqrt\pi\,au)$. This is below one half, because the molecule preferentially meets approaching cubes, and these throw it out.

**The cost of moving the limit.** With the lower limit $-u$ kept, the probability is $(P_{\rm trap}+J)/(1+J)$. It differs from the boxed result by $J(1-P_{\rm trap})/(1+J)$, which is smaller than $J$.

**Warming the surface.** Differentiate at fixed $u$ and $v_c$:

$$\frac{\partial P_{\rm trap}}{\partial a}=\frac{e^{-a^2v_c^2}}{\sqrt\pi}\left[v_c+\frac{v_c^2}{u}+\frac1{2a^2u}\right] .$$

For $v_c>0$ this is positive. A warmer surface has a smaller $a$, so below the cutoff energy warming reduces trapping.

**Molecules that leave.** They carry the energy $\tfrac12mu'^2-D$ into the vacuum. Their mean exit energy is

$$\overline{E}_{\rm out}=\frac{1}{1-P_{\rm trap}}\int_{v_c}^{\infty}\Big(\tfrac12mu'^2-D\Big)\Big(1+\frac vu\Big)f\,dv .$$

**A form for calculation.** Since $M=m/\mu$, the scaled speeds are

$$au=\sqrt{\frac{E_i+D}{\mu kT_s}},\qquad aw=\sqrt{\frac{D}{\mu kT_s}},\qquad av_c=\frac{(1+\mu)aw-(1-\mu)au}{2} .$$

The probability thus depends on $\mu$, $E_i/kT_s$ and $D/kT_s$.

## Problem 8. An N$_2$ beam on Pt(111) at 100 K

A beam of N$_2$ with energy $E_i=$ 50 meV strikes Pt(111) at normal incidence, with $T_s=$ 100 K. The masses are 28.014 amu for the molecule and 195.08 amu for a platinum atom. Assume that the cube is one platinum atom and that the well depth is $D=$ 100 meV. Find the mean energy after the impact, the trapping probability and the mean exit energy.

*Pause and predict: first compute the cutoff energy $E_c$. On which side of it does the beam lie, and what does this say about $P_{\rm trap}$?*

**Solution.** The mass ratio is $\mu=$ 0.144, and the cutoff energy is $E_c=$ 78.3 meV. The beam lies below it, so a cube at rest would trap every molecule. Thermal motion lets some escape.

*Step 1: speeds.* In the well the molecule has $E=$ 150 meV. This gives

- $u=$ 1020 m/s and $w=$ 830 m/s,
- $v_c=$ 39.3 m/s,
- $au=$ 11.0 and $av_c=$ 0.426.

The bound on $J$ from Problem 3 is 5.83 × 10⁻⁵⁵, so moving the lower limit changes the trapping probability by less than this.

*Step 2: mean energy.* A cube at rest would leave the molecule the fraction 0.561 of its energy. With the thermal term included,

$$\overline{E'}=87.6\ \text{meV} .$$

This is less than $D$. Averaged over all impacts, the molecule ends below the vacuum level.

*Step 3: trapping.* The error-function part is 0.726, and the flux correction subtracts 0.0214. The result is

$$P_{\rm trap}=0.705 .$$

*Step 4: exit energy.* The integral of Problem 7 gives $\overline{E}_{\rm out}=$ 18.6 meV. The molecules that leave at once have less normal energy on average than the beam brought in.

*Step 5: the inward movers.* The case $u'<0$ requires $v<-(1-\mu)u/2$. There the factor $1+v/u$ is below 1, so the share of these impacts is smaller than $\tfrac12\operatorname{erfc}[a(1-\mu)u/2]=$ 1.30 × 10⁻¹¹. Their classification as trapped shifts $P_{\rm trap}$ by less than that.

*Pause and predict: before reading the table, decide how the probability should change when the beam energy crosses $E_c$.*

| $E_i$ (meV) | $av_c$ | $\overline{E'}$ (meV) | $P_{\rm trap}$ |
|---|---|---|---|
| 25 | 0.837 | 73.6 | 0.868 |
| 50 | 0.426 | 87.6 | 0.705 |
| 78.3 (cutoff) | 0 | 104 | 0.477 |
| 100 | −0.304 | 116 | 0.314 |

The probability falls down the table and is already below one half at the cutoff. Above the cutoff some molecules are still trapped, by cubes that recede fast enough. These values belong to the model with the assumed well depth and cube mass.

## Problem 9. Quantum motion of the cube

The compiled Debye temperature of platinum is $\Theta=$ 240 K (listed by Wikipedia, temperature not stated). It lies above $T_s$. Keep the classical impact rule, but give the cube the velocity distribution of one atom in a harmonic cubic crystal with a Debye spectrum. Assume that this bulk spectrum also describes the surface atom. How do the results of Problem 8 change?

*Pause and predict: does quantum motion make the cube velocities wider or narrower, and which way does $P_{\rm trap}$ then move?*

**Solution.** In thermal equilibrium every harmonic mode has a Gaussian velocity distribution. The atomic velocity is a sum of independent mode velocities, so it is Gaussian as well. The derivation above therefore survives if $kT_s$ is replaced by $kT^*=M\langle v^2\rangle_0$, where the subscript marks the average over the crystal motion without the impact weight.

A mode of angular frequency $\omega$ has the mean energy $\tfrac12\hbar\omega\coth(\hbar\omega/2kT_s)$, and half of it is kinetic. In a monatomic cubic crystal the kinetic energy is shared equally among the atoms and the three directions. Hence $M\langle v^2\rangle_0$ equals the mean energy per mode. With the Debye weight $3x^2\,dx$, where $x=\hbar\omega/k\Theta$ runs from 0 to 1,

$$T^*=\int_0^1 3x^2\,\frac{\Theta x}{2}\coth\!\left(\frac{\Theta x}{2T_s}\right)dx .$$

Since $y\coth y>1$ for $y>0$, it follows that $T^*>T_s$: the distribution is wider. Here $T^*=$ 127 K.

The speeds $u$, $w$ and $v_c$ do not contain the temperature, and $v_c>0$. By the derivative in Problem 7 the trapping probability must fall. By the result of Problem 5 the mean energy must rise. With $T^*$ in place of $T_s$,

$$\overline{E'}=88.6\ \text{meV},\qquad P_{\rm trap}=0.678 .$$

Both shifts have the predicted sign. The mean energy after the impact still lies below $D$, and more than half of the molecules are still trapped in this model.